# Bias and temperature coefficients of a symmetric Kondo dot's conductance

**The bias that matches a temperature**

To find how much a low temperature \(T\) reduces the linear conductance of a Kondo dot, one may measure the differential conductance \(dI/dV\) at a small finite bias \(V\). The bias must then lower it by much less than the temperature does. The comparison rests on the ratio of two coefficients, which local Fermi-liquid theory fixes without the Kondo temperature. To second order in \(kT\) and \(eV\) the two reductions are equal at \(eV\simeq2.57\,kT\), so a bias of \(kT/e\) still adds about 15 % to the thermal reduction.

**Statement and conventions**

The dot has one spin-degenerate orbital with repulsion \(U\), at its particle-hole symmetric point and in zero magnetic field. It is coupled equally to two wide-band leads with chemical potentials \(\pm eV/2\). Energies \(\omega\) are measured from their mean, and \(\hbar=1\) in rates. Each lead gives the orbital a tunnelling rate \(\Gamma\), so the bare resonance has half-width \(\Gamma\). With \(g\) the half-width of the quasiparticle resonance, the low-energy law is

\[
\frac{dI/dV}{2e^2/h}=1-c_T\left(\frac{kT}{g}\right)^2-c_V\left(\frac{eV}{g}\right)^2+\dots \tag{1}
\]

for \(kT,eV\ll g\); the omitted terms are of fourth order. When the dot charge is frozen (the Kondo limit),

\[
c_T=\pi^2,\qquad c_V=\frac32,\qquad \frac{c_V}{c_T}=\frac{3}{2\pi^2}. \tag{2}
\]

Replacing \(g\) by any multiple of itself, such as a Kondo temperature under some convention, rescales both coefficients equally and leaves the ratio unchanged.

**Current through the interacting dot**

Let \(A(\omega)=-2\,\mathrm{Im}\,G^r(\omega)\) be the spectral function per spin and \(N(\omega)\) its occupied part. Lead \(\alpha\) feeds electrons in at a rate proportional to \(\Gamma f_\alpha A\) and takes them out at a rate proportional to \(\Gamma N\). With two spins,

\[
I_\alpha=\frac{2e}{h}\int d\omega\,\Gamma\,[f_\alpha A-N]. \tag{3}
\]

In the steady state \(I=I_L=-I_R\), hence \(I=(I_L-I_R)/2\). Because the couplings are equal, the unknown \(N\) cancels:

\[
I=\frac{2e}{h}\int d\omega\,(f_L-f_R)\,\mathcal T(\omega),\qquad \mathcal T=-\Gamma\,\mathrm{Im}\,G^r. \tag{4}
\]

The function \(\mathcal T\) itself depends on \(T\) and \(V\), through the scattering of electrons on the dot.

**The quasiparticle resonance**

Exchanging particles and holes reverses \(\omega\) and interchanges the two leads. With equal couplings the dot is unchanged, so the real part of the self-energy (measured from its constant value, which the symmetric level position cancels) is odd in \(\omega\), and the imaginary part is even. Fermi-liquid theory assumes a regular low-energy expansion. The linear real part is written \(-(1/z-1)\omega\), and the rest is called \(\delta\Sigma\):

\[
G^r=\frac{1}{\omega/z+i\Gamma-\delta\Sigma}=\frac{z}{\omega+ig-\Sigma},\qquad g=z\Gamma,\quad \Sigma=z\,\delta\Sigma. \tag{5}
\]

The real part of \(\Sigma\) is odd in \(\omega\) and has no linear term at \(T=V=0\). Temperature enters through the smearing of Fermi functions, whose low-temperature expansion has even powers of \(T\); interchanging the equally coupled leads reverses \(V\) and leaves the dot unchanged, so only even powers of \(V\) occur. The real part therefore starts at third order, as \(\omega\) times a quadratic form in \(\omega,kT,eV\). At a resonance centred on \(\omega=0\) it enters \(\mathcal T\) multiplied by \(\omega\), which is fourth order, and it is dropped. With \(s=-\mathrm{Im}\,\Sigma\),

\[
\mathcal T=\frac{g(g+s)}{\omega^2+(g+s)^2}\simeq1-\frac{\omega^2}{g^2}-\frac{s}{g}. \tag{6}
\]

The second term is the elastic curvature of the resonance. The third is the loss due to quasiparticle scattering.

**Frozen charge fixes the interaction**

The quasiparticle density on the dot at the Fermi level is \(\rho=1/(\pi g)\). Two quasiparticles of opposite spin meet there with an amplitude \(W\). Equal spins have no contact amplitude, by the Pauli principle. Here \(W\) is the complete amplitude at the Fermi level: repeated collisions are already contained in it, and what they add at finite energy is of higher order. The same \(W\) therefore sets both the first-order level shift and the scattering rate.

Raise the chemical potential of both spins by a small \(\mu\). This adds \(\rho\mu\) quasiparticles of each spin to the dot, and each spin's resonance is pushed up by \(W\rho\mu\) by the other. The scattering phase at the new Fermi level is

\[
\delta=\frac{\pi}{2}+\frac{\mu-W\rho\mu}{g}=\frac{\pi}{2}+\pi\rho\mu\,(1-W\rho). \tag{7}
\]

By the Friedel sum rule the occupation per spin is \(\delta/\pi\), so it changes by \(\rho\mu(1-W\rho)\). If adding or removing an electron costs far more energy than the coupling \(\Gamma\) supplies, this change must vanish:

\[
r\equiv W\rho=1\qquad\text{(frozen charge)}. \tag{8}
\]

A Zeeman energy \(\pm h\) acts oppositely on the two spins. The other spin's population then changes with the opposite sign, and the factor in (7) becomes \(1+r\). This is the Wilson ratio \(R=1+r\), equal to 2 in the Kondo limit. A small gate shift of the level is thus multiplied by \(1-r\), and a Zeeman shift by \(1+r\). Keeping \(r\) general also covers the symmetric dot with incompletely frozen charge.

A numerical renormalization group calculation of the microscopic dot tests (8). In a finite chain and to first order in \(W\), two added particles of opposite spin cost more than twice one particle, by \(W\) times the squared weight of their orbital on the dot. A particle-hole triplet is lowered by the same amount. For \(U/(\pi\Gamma)=4\) these two readings give \(r=1.009\) and \(1.005\). The small excess over 1 indicates a numerical accuracy of about one per cent.

**Scattering rate in equilibrium**

An up-spin quasiparticle at \(\omega\) can fall to \(\varepsilon_2\) while lifting a down-spin one from \(\varepsilon_1\) to \(\varepsilon_3\). The retarded self-energy adds the corresponding hole process. The golden rule gives \(-2\,\mathrm{Im}\,\Sigma=2\pi W^2\rho^3S\), or

\[
s=\pi W^2\rho^3S=\frac{r^2}{g}\,S, \tag{9}
\]

\[
S=\int d\varepsilon_1d\varepsilon_2d\varepsilon_3\,\delta(\omega+\varepsilon_1-\varepsilon_2-\varepsilon_3)\,
[f_1(1-f_2)(1-f_3)+(1-f_1)f_2f_3]. \tag{10}
\]

The second form of (9) uses \(\pi W^2\rho^3=\pi r^2\rho\) and \(\pi\rho=1/g\). The densities may be taken at the Fermi level, since their variation adds higher orders.

In equilibrium let \(\beta=1/kT\), \(f(x)=1/(e^{\beta x}+1)\) and \(\bar f(x)=1-f(x)=f(-x)\). Substituting \(y=-\varepsilon_1\) makes the energy condition \(\omega=y+\varepsilon_2+\varepsilon_3\), so \(S\) is a sum of two threefold convolutions:

\[
S=\bar f*\bar f*\bar f+f*f*f. \tag{11}
\]

For the twofold ones, putting the right side over a common denominator confirms that

\[
\bar f(x)\bar f(u-x)=\frac{\bar f(x)-\bar f(x-u)}{1-e^{-\beta u}}.
\]

The integral of the numerator over \(x\) is \(u\), the displacement between two unit steps. Reversing the signs of \(x\) and \(u\) gives the companion result:

\[
(\bar f*\bar f)(u)=\frac{u}{1-e^{-\beta u}},\qquad (f*f)(u)=\frac{u}{e^{\beta u}-1}. \tag{12}
\]

Their difference is \(u\). Now differentiate (11) with respect to \(\omega\), moving the derivative onto one factor in each term. With \(D=-f'\), we have \(\bar f'=D\) and \(f'=-D\), so

\[
\frac{dS}{d\omega}=\int dx\,D(x)\,[(\bar f*\bar f)-(f*f)](\omega-x)=\int dx\,D(x)(\omega-x)=\omega, \tag{13}
\]

because \(D\) is even and has unit area. The constant of integration is \(S(0)\). The two terms of (11) are equal at \(\omega=0\), and \(f(x)/(1-e^{-\beta x})=1/(2\sinh\beta x)\), so

\[
S(0)=2\int_{-\infty}^{\infty}\frac{x\,dx}{2\sinh\beta x}
=4(kT)^2\sum_{n=0}^{\infty}\frac{1}{(2n+1)^2}=\frac{\pi^2(kT)^2}{2}. \tag{14}
\]

The sum arises from \(1/\sinh x=2\sum_n e^{-(2n+1)x}\) for \(x>0\), and it equals \(\pi^2/8\). Therefore

\[
S_{\rm eq}(\omega)=\tfrac12[\omega^2+\pi^2(kT)^2]. \tag{15}
\]

**Scattering rate under bias**

With equal couplings, the quasiparticles on the dot have the mean distribution \((f_L+f_R)/2\) at leading order. Each of the three factors in (10) is then an average over two equilibrium functions with \(\mu_j=\pm eV/2\). Shifting each \(\varepsilon_j\) by its own \(\mu_j\) restores equilibrium functions centred on zero and moves the external energy to \(\omega+\mu_1-\mu_2-\mu_3\). Hence

\[
S=\frac18\sum_{\mu_1,\mu_2,\mu_3}S_{\rm eq}(\omega+\mu_1-\mu_2-\mu_3)
=\tfrac12\left[\omega^2+\pi^2(kT)^2+\tfrac34(eV)^2\right]. \tag{16}
\]

The cross terms average to zero, and each of the three squares contributes \((eV)^2/4\). As a test, direct summation of (10) at \(\omega=0.70\), \(eV=1.10\), \(kT=0.25\), in any common energy unit, gives 1.007175, as does (16).

Bias thus opens phase space for collisions even at \(T=0\) and \(\omega=0\): between the two chemical potentials the dot states are half filled, so occupied initial and empty final states coexist.

**From transmission to the two coefficients**

Inserting (9) and (16) in (6) gives

\[
\mathcal T=1-\frac{\omega^2}{g^2}-\frac{r^2}{2g^2}\left[\omega^2+\pi^2(kT)^2+\tfrac34(eV)^2\right]. \tag{17}
\]

Two integrals are needed. The first is \(\int(f_L-f_R)\,d\omega=eV\). For the second, write the difference of Fermi functions as an integral over the position \(\mu\) of the thermal peak \(D\):

\[
\int(f_L-f_R)\,\omega^2d\omega=\int_{-eV/2}^{eV/2}d\mu\left[\mu^2+\frac{\pi^2(kT)^2}{3}\right]
=eV\left[\frac{(eV)^2}{12}+\frac{\pi^2(kT)^2}{3}\right]. \tag{18}
\]

The thermal term is the variance of \(D\). Integration by parts gives it as \(4\int_0^\infty xf(x)\,dx=4\cdot\pi^2(kT)^2/12\). The current (4) becomes

\[
I=\frac{2e}{h}\,eV\left\{1-\frac{1+r^2/2}{g^2}\left[\frac{(eV)^2}{12}+\frac{\pi^2(kT)^2}{3}\right]
-\frac{r^2}{2g^2}\left[\pi^2(kT)^2+\frac34(eV)^2\right]\right\}. \tag{19}
\]

Collect the coefficients inside the braces. For \((kT)^2/g^2\),

\[
\pi^2\left(\frac13+\frac{r^2}{6}+\frac{r^2}{2}\right)=\frac{\pi^2(1+2r^2)}{3},
\]

and for \((eV)^2/g^2\),

\[
\frac1{12}+\frac{r^2}{24}+\frac{3r^2}{8}=\frac{1+5r^2}{12}.
\]

The thermal term of \(I\) is linear in \(V\), so differentiation leaves its coefficient alone. The bias term is cubic, so differentiation multiplies its coefficient by 3:

\[
c_T=\frac{\pi^2(1+2r^2)}{3},\qquad c_V=\frac{1+5r^2}{4},\qquad
\frac{c_V}{c_T}=\frac{3}{4\pi^2}\,\frac{1+5r^2}{1+2r^2}. \tag{20}
\]

At \(r=1\) the last fraction is \(6/3=2\), which gives (2). For the quotient \(I/V\) the factor 3 is absent, and the ratio is \(1/(2\pi^2)\). A comparison of data with (2) must therefore use the differential conductance.

**Two limits and what they separate**

Without interaction, \(r=0\), and (20) describes a resonant level: \(c_T=\pi^2/3\), \(c_V=1/4\), with ratio \(3/(4\pi^2)=0.0760\). For small \(r\) the ratio grows as \((3/4\pi^2)(1+3r^2)\). At \(r=1\) it has doubled, to 0.1520.

At fixed \(g\), the elastic curvature contributes the same \(\pi^2/3\) and \(1/4\) in both limits. In the Kondo limit scattering supplies the rest: \(2\pi^2/3\) of \(\pi^2\), or two thirds of the thermal reduction, and \(5/4\) of \(3/2\), or five sixths of the bias reduction. The ratio doubles because scattering multiplies the bias coefficient by 6 and the thermal one by only 3.

The expansion from (6) to (20) can be tested by keeping the full Lorentzian density and the complete energy dependence of the second-order quasiparticle self-energy, with the linear real part absorbed in \(g\). The coefficients extracted from that current at small \(T\) and \(V\) are \(c_T=9.879\) and \(c_V=1.499\) at \(r=1\), against 9.870 and 1.5 from (20). At \(r=0.5\) they are 4.938 and 0.5624, where (20) gives 4.935 and 0.5625.

**A dot in laboratory units**

Take round parameters: \(U=2.0\) meV, \(U/(\pi\Gamma)=2.5\) and a lead half-bandwidth of 10 meV. Then \(\Gamma=2.0/(2.5\pi)=0.2546\) meV. The renormalization group calculation gives \(g=34.9\) µeV, or \(g/k=0.405\) K. Two more chain sites change \(g\) by \(-0.55\) %, and hence each reduction below by about 1 % of itself. Reading \(g\) instead from the linear response of the level to a small field and a small gate shift, whose factors \(1+r\) and \(1-r\) add up to 2 apart from finite-band corrections, gives 34.3 to 34.5 µeV for discretization parameters from 2.5 to 4. The value is therefore good to about 2 %, and each reduction to about 4 % of itself. The exact solution for infinitely wide bands, with the same \(U\) and \(\Gamma\), gives 35.5 µeV, which would lower each reduction by about 3 % of itself.

At \(T=20\) mK, \(kT=1.723\) µeV and \(kT/g=0.0493\). At \(V=5.0\) µV, \(eV/g=0.1431\). From (1) and (2),

\[
\pi^2(0.0493)^2=0.0240,\qquad \tfrac32(0.1431)^2=0.0307. \tag{21}
\]

With \(2e^2/h=77.48\) µS, the quadratic law gives \(dI/dV=77.48\,(1-0.0240-0.0307)=73.2\) µS. The bias whose reduction equals the thermal one follows from \(c_V(eV)^2=c_T(kT)^2\):

\[
eV=\pi\sqrt{\tfrac23}\;kT=2.565\,kT=4.42\ \text{µeV}. \tag{22}
\]

The chosen 5 µV is thus too large for finding the thermal reduction at 20 mK from \(dI/dV\): in the quadratic law it lowers this quantity more than the temperature does. In the quotient \(I/V\) the bias reduction is one third as large, which is still 43 % of the thermal one.

Fourth-order terms are not negligible here. The second-order quasiparticle current, evaluated at this \(T\) and \(V\), lies above the quadratic law by 0.0073 of \(2e^2/h\), about 13 % of the total reduction of 0.0547. This is only an estimate of size: at \(r=1\), collision processes beyond second order, which this current omits, also contribute to the fourth-order terms. Where fourth order dominates the error, halving both \(T\) and \(V\) reduces its share of the reduction fourfold; at this point the second-order current gives a factor of 3.5. In that current the bias matching 20 mK is about \(2.7\,kT/e\), so 5 µV still lowers \(dI/dV\) more than the temperature does.

**Relation to real dots**

These parameters lie in the rough range of gate-defined GaAs dots, where charging energies are of order 1 meV and Kondo scales of some tenths of a kelvin can be reached. Real devices are not perfectly centred between charge states. For a gate error of 0.20 meV in this dot, the calculated resonance moves by only \(0.086\,g\), yet the conductance at \(T=V=0\) falls by 0.0074 of \(2e^2/h\). Through its Zeeman energy alone, a field of 0.1 T with \(|g\text{-factor}|=0.44\) moves each spin's resonance by \(0.073\,g\), within about one per cent of what the factor \(1+r\) predicts, and costs 0.0053. These costs are between about one sixth and one third of the reductions in (21), so the zero-bias, low-temperature value should be determined for the device and not set to \(2e^2/h\). How these offsets alter \(c_V/c_T\) is not calculated here, nor are unequal couplings, excited orbitals, the shift of the orbital in a perpendicular field, and heating of the leads.

Incomplete charge freezing matters little at this coupling. The dot's response to its gate shows this most directly: per unit of bare shift the resonance moves by 0.015 for the gate and by 2.0 for the field. The first number approximates \(1-r\); read at 0.20 meV it lies about 4 % above its small-gate limit. Hence \(r\simeq0.985\) to \(0.986\), the exact wide-band value being 0.985, and the ratio changes only from 0.1520 to about 0.1512. The interaction energies read from the finite chain give \(r=0.992\), which agrees within their accuracy of about one per cent. As \(U/\Gamma\) is lowered the contrast between gate and field fades, \(r\) falls further below 1, and (20) replaces (2). Once \(kT\) or \(eV\) approaches \(g\), the expansion itself fails and neither form applies.

## Computed results

```
Scattering integral, flat density (arbitrary energy unit):
  w=0.70 eV=0.00 kT=0.30: summed 0.689132, formula 0.689132
  w=0.00 eV=1.10 kT=0.30: summed 0.897882, formula 0.897882
  w=0.70 eV=1.10 kT=0.25: summed 1.007175, formula 1.007175
Coefficients from the computed current (energies in g):
  r=0.0: cT=3.2901  cV=0.2500  cV/cT=0.07598
  r=0.5: cT=4.9377  cV=0.5624  cV/cT=0.11390
  r=1.0: cT=9.8792  cV=1.4993  cV/cT=0.15177
Formula r=1: cT=9.8696 cV=1.5000
3/(2 pi^2) = 0.15198 ; elastic part only 3/(4 pi^2) = 0.07599
Slope of real self-energy at r=1: -0.5307
Renormalization group, microscopic dot:
  U/(pi Gamma)=0.5: g/Gamma=0.8811, second order 0.8829
  U/(pi Gamma)=4.0: r=1.007 (particle pair 1.009, triplet 1.005)
Example: U=2.0 meV, U/(pi Gamma)=2.5, Gamma=0.2546 meV, half-band=10 meV
  g = 34.94 ueV, g/k = 0.405 K
  shift of g for two more chain sites: -0.55 %
  r = 0.992 (two more sites: 0.987)
  T = 20 mK: kT = 1.723 ueV, kT/g = 0.0493
  V = 5.0 uV: eV/g = 0.1431
  thermal drop 0.02402, bias drop 0.03072 (of 2e^2/h)
  2e^2/h = 77.481 uS, quadratic-law G = 73.239 uS
  bias with the same drop as T: 4.421 uV, eV/kT = 2.5651
Neglected effects for this dot:
  cV/cT at its own r: 0.15158
  higher orders in T and V: +0.00731 (of 2e^2/h)
  field 0.1 T, |g-factor| 0.44: level/g -0.0731, predicted -0.0726
  conductance drop from field: 0.00531 (of 2e^2/h)
  gate error 0.20 meV: level/g 0.0861, drop 0.00736 (of 2e^2/h)
  response of level/g per bare shift/g: gate 0.0150, field 2.005
```
